# Oxide-film dissolution into metal: a conservative moving-interface scheme: test program

```python
"""Dissolution of an oxide film into metal, with diffusivity D(u).

Result under test: a conservative moving-mesh solver keeps the total oxygen
  N = u_ox*s + integral of u over the metal
and gives s = s0 - K*sqrt(t) in thick metal for any regular positive D(u).
For constant D, K = 2*lam*sqrt(D), where
  sqrt(pi)*lam*exp(lam^2)*(1+erf(lam)) = u_s/(u_ox-u_s).
Symbols: u = O/metal atom ratio; y = metal-equivalent depth (nm);
s = metal-equivalent oxide thickness (nm); t = time (s); D in nm^2/s.
Oxide thickness = volume_ratio*s. The outer faces are sealed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc

# Rough values in the regime of zirconia on zirconium.
U_OX, U_S = 2.0, 0.4
VOLUME_RATIO = 1.5
OXIDE_NM = 20.0
S0 = OXIDE_NM / VOLUME_RATIO
D0 = 3.0
TEMPERATURE = 775.0
ACTIVATION_EV = 1.9
METAL_DENSITY = 43.0       # metal atoms per nm^3
THICK_METAL = 1000.0       # nm, large compared with diffusion length
BETA = 1.0                 # chosen D(u) = D0*exp(beta*u/u_s)


def diffusivity(u, beta, u_s=U_S):
    return D0 * np.exp(beta * u / u_s)


def make_mesh(grading, cells=240):
    edge = np.expm1(grading * np.linspace(0, 1, cells + 1))
    edge /= edge[-1]
    return edge


def step(u, s, dt, length, edge, beta, sealed=False, max_sweeps=200):
    """One backward Euler step; max_sweeps=1 omits the mesh motion."""
    dz = np.diff(edge)
    centre = 0.5 * (edge[1:] + edge[:-1])
    gap = np.diff(centre)
    inner = edge[1:-1]
    weight_left = (centre[1:] - inner) / gap
    weight_right = 1.0 - weight_left
    old_amount = (length - s) * dz * u
    guess_u, guess_s = u, s
    for _ in range(max_sweeps):
        width = length - guess_s
        shift = guess_s - s
        d_face = diffusivity(0.5 * (guess_u[1:] + guess_u[:-1]), beta)
        conduct = dt * d_face / (width * gap)
        sweep_term = shift * (1.0 - inner)
        a = conduct - sweep_term * weight_left
        b = conduct + sweep_term * weight_right
        c_front = 0.0
        if not sealed:
            d_front = diffusivity(0.5 * (U_S + guess_u[0]), beta)
            c_front = dt * d_front / (0.5 * width * dz[0])
        band = np.zeros((3, len(u)))
        band[0, 1:] = -b
        band[1] = width * dz
        band[1, :-1] += a
        band[1, 1:] += b
        band[1, 0] += c_front
        band[2, :-1] = -a
        rhs = old_amount.copy()
        rhs[0] += (c_front - shift) * U_S
        new_u = solve_banded((1, 1), band, rhs)
        new_s = s + c_front * (new_u[0] - U_S) / (U_OX - U_S)
        change = max(abs(new_s - guess_s), np.max(np.abs(new_u - guess_u)))
        guess_u, guess_s = new_u, new_s
        if change < 1e-10:
            break
    else:
        assert max_sweeps == 1, "sweeps did not converge"
    return guess_u, guess_s


def total_oxygen(u, s, length, edge):
    return U_OX * s + (length - s) * np.dot(np.diff(edge), u)


def dissolve(metal, beta, steps, t_ref, t_end=np.inf, max_sweeps=200):
    """Run until the oxide is gone or t_end is reached."""
    length = S0 + metal
    edge = make_mesh(5.0 if metal > 200 else 2.0)
    u, s = np.zeros(len(edge) - 1), S0
    start = total_oxygen(u, s, length, edge)
    root_step = np.sqrt(t_ref) / steps
    roots, positions, drifts = [0.0], [s], [0.0]
    k, finished, t = 0, False, 0.0
    while not finished and t < t_end:
        dt = (2 * k + 1) * root_step**2

        def advance(interval):
            return step(u, s, interval, length, edge, beta,
                        max_sweeps=max_sweeps)

        new_u, new_s = advance(dt)
        if new_s <= 0:
            dt = brentq(lambda x: advance(x)[1], 0.0, dt, xtol=1e-11)
            new_u, new_s = advance(dt)
            finished = True
        u, s = new_u, new_s
        t += dt
        k += 1
        roots.append(np.sqrt(t))
        positions.append(s)
        drifts.append(total_oxygen(u, s, length, edge) / start - 1)
    return dict(t=t, u=u, s=s, roots=np.array(roots), edge=edge,
                positions=np.array(positions), drifts=np.array(drifts),
                length=length, finished=finished)


def homogenise(run, beta, duration, steps=200):
    """Continue after the oxide has gone, with a sealed face at y=0."""
    u = run["u"]
    times = duration * np.linspace(0, 1, steps + 1)**2
    for dt in np.diff(times):
        u, _ = step(u, 0.0, dt, run["length"], run["edge"], beta, True)
    return u


def stefan_root(ratio):
    return brentq(lambda x: np.sqrt(np.pi) * x * np.exp(x * x)
                  * (1 + erf(x)) - ratio, 0, 3)


def similarity_rate(beta, u_s=U_S):
    """K from the nonlinear similarity equation by shooting."""
    scale = 2 * stefan_root(u_s / (U_OX - u_s)) * np.sqrt(D0)
    far = 8 * np.sqrt(D0 * np.exp(max(beta, 0)))

    def far_content(rate):
        def slope(eta, state):
            d = diffusivity(np.clip(state[0], 0, u_s), beta, u_s)
            return [-state[1] / d, -eta * state[1] / (2 * d)]
        sol = solve_ivp(slope, (-rate, far),
                        [u_s, (U_OX - u_s) * rate / 2],
                        method="DOP853", rtol=1e-9, atol=1e-12)
        assert sol.success
        return sol.y[0, -1]

    return brentq(far_content, 0.2 * scale, 3 * scale, xtol=1e-10)


# Constant diffusivity: closed form, shooting and moving mesh.
lam = stefan_root(U_S / (U_OX - U_S))
k_const = 2 * lam * np.sqrt(D0)
t_const = (S0 / k_const)**2
assert abs(similarity_rate(0.0) / k_const - 1) < 1e-6
const_runs = [dissolve(THICK_METAL, 0.0, n, t_const) for n in (100, 200, 400)]
const_errors = [r["t"] / t_const - 1 for r in const_runs]
order_ratio = const_errors[0] / const_errors[1]
const_extrap = 2 * const_runs[2]["t"] - const_runs[1]["t"]
assert 1.5 < order_ratio < 2.5
assert abs(const_extrap / t_const - 1) < 2e-3

# Later surface content from the closed profile and a Green function.
def exact_profile(y):
    return U_S * erfc((y - S0) / (2 * np.sqrt(D0 * t_const))) / (1 + erf(lam))


surface_exact = quad(lambda y: exact_profile(y)
                     * np.exp(-y * y / (4 * D0 * t_const))
                     / np.sqrt(np.pi * D0 * t_const), 0, 600, limit=200)[0]
surface_mesh = homogenise(const_runs[2], 0.0, t_const)[0]
assert abs(surface_mesh / surface_exact - 1) < 5e-3

# Variable diffusivity: moving mesh against the similarity equation.
rates = {b: similarity_rate(b) for b in (-1.0, 0.0, 1.0)}
times = {b: (S0 / rates[b])**2 for b in rates}
run_a = dissolve(THICK_METAL, BETA, 200, t_const)
run_b = dissolve(THICK_METAL, BETA, 400, t_const)
t_mesh = 2 * run_b["t"] - run_a["t"]
t_main = times[BETA]
assert abs(t_mesh / t_main - 1) < 3e-3
run_neg = dissolve(THICK_METAL, -1.0, 200, t_const)
assert abs(run_neg["t"] / times[-1.0] - 1) < 6e-3
half = np.interp(np.sqrt(run_b["t"]) / 2, run_b["roots"],
                 run_b["positions"]) / S0
assert abs(half - 0.5) < 3e-3
d_equiv = (rates[BETA] / (2 * lam))**2
assert D0 < d_equiv < D0 * np.exp(BETA)

# Oxygen balance, and what it can and cannot detect.
few = dissolve(THICK_METAL, 0.0, 5, t_const)
few_error = few["t"] / t_const - 1
frozen = [dissolve(THICK_METAL, 0.0, n, t_const, max_sweeps=1)
          for n in (100, 200)]
frozen_loss = [r["drifts"][-1] for r in frozen]
assert abs(few_error) > 0.01
assert min(abs(x) for x in frozen_loss) > 0.05
assert abs(frozen_loss[1] / frozen_loss[0] - 1) < 0.1

# Thin metal: delayed and incomplete dissolution.
critical_metal = S0 * (U_OX - U_S) / U_S
thin60 = dissolve(60.0, BETA, 100, t_const, t_end=20000)
thin40 = dissolve(40.0, BETA, 100, t_const, t_end=20000)
s_equilibrium = (U_OX * S0 - U_S * (S0 + 40.0)) / (U_OX - U_S)
assert thin60["finished"] and thin60["t"] > t_main
assert not thin40["finished"]
assert abs(thin40["s"] - s_equilibrium) < 1e-3
good_runs = const_runs + [run_a, run_b, run_neg, few, thin60, thin40]
worst_drift = max(np.max(np.abs(r["drifts"])) for r in good_runs)
assert worst_drift < 1e-8

# Main example after the oxide has gone.
later = {m: homogenise(run_b, BETA, (m - 1) * run_b["t"]) for m in (2, 10)}
for profile in later.values():
    amount = total_oxygen(profile, 0.0, run_b["length"], run_b["edge"])
    assert abs(amount / (U_OX * S0) - 1) < 1e-8

# Sizes of neglected effects.
k_ev = const.k / const.e
temp_factor = np.exp(ACTIVATION_EV / k_ev
                     * (1 / TEMPERATURE - 1 / (TEMPERATURE + 5)))
ramp_time = quad(lambda T: np.exp(-ACTIVATION_EV / k_ev
                 * (1 / T - 1 / TEMPERATURE)), 300, TEMPERATURE,
                 points=[600, 700])[0]       # heating at 1 K/s
t_soluble = (S0 / similarity_rate(BETA, U_S + 0.02))**2
pressure_torr = 1e-9
gas_flux = (pressure_torr * const.torr / np.sqrt(
    2 * np.pi * 32 * const.atomic_mass * const.k * 300)) * 1e-18
film_oxygen = U_OX * S0 * METAL_DENSITY
gas_fraction = 2 * gas_flux * t_main / film_oxygen
grain, gb_width, gb_ratio = 20000.0, 0.5, 1000.0
bulk_depth = np.sqrt(np.pi * d_equiv * t_main)
gb_depth = np.sqrt(gb_width * gb_ratio * bulk_depth / 2)
gb_fraction = 2 / grain * gb_width * gb_ratio * bulk_depth / gb_depth
strain = 0.01
strain_effect = 1 - 1 / (1 + strain)**2
oxide_deficit = 0.02
half_flux = (U_OX - U_S) * rates[BETA] / (2 * np.sqrt(t_main / 2))
needed_speed = half_flux / (0.05 * U_S)

print(f"O/M ratio: oxide {U_OX:.1f}, metal at interface {U_S:.1f}")
print(f"Oxide thickness {OXIDE_NM:.1f} nm, volume ratio {VOLUME_RATIO:.2f}")
print(f"Metal-equivalent thickness s0 = {S0:.3f} nm")
print(f"D(0) = {D0:.2f} nm^2/s, T = {TEMPERATURE:.0f} K, beta = {BETA:.0f}")
print(f"D at interface = {diffusivity(U_S, BETA):.3f} nm^2/s")
print(f"Activation energy = {ACTIVATION_EV:.2f} eV")
print(f"Thick metal in the computation = {THICK_METAL:.0f} nm")
print(f"Constant D: lambda = {lam:.5f}, K = {k_const:.5f} nm/s^0.5")
print(f"Constant D: closed-form dissolution time = {t_const:.2f} s")
for n, err in zip((100, 200, 400), const_errors):
    print(f"Time error, {n} reference steps = {100 * err:.4f} %")
print(f"Error ratio on first halving of step = {order_ratio:.3f}")
print(f"Constant D: extrapolated mesh time = {const_extrap:.2f} s")
print(f"Surface O/M at twice that time: mesh {surface_mesh:.5f}")
print(f"Surface O/M at twice that time: integral {surface_exact:.5f}")
for b in rates:
    print(f"beta {b:+.0f}: K = {rates[b]:.5f} nm/s^0.5, time {times[b]:.2f} s")
print(f"Main case: extrapolated mesh time = {t_mesh:.2f} s")
print(f"Main case: similarity time = {t_main / 60:.2f} min")
print(f"Equivalent constant D = {d_equiv:.3f} nm^2/s")
print(f"Fraction of oxide left at quarter time = {half:.5f}")
for t in (50, 100, 200, 400):
    s_now = np.interp(np.sqrt(t), run_b["roots"], run_b["positions"])
    print(f"Oxide thickness at {t} s = {VOLUME_RATIO * s_now:.3f} nm")
for m, profile in later.items():
    print(f"Surface O/M at {m} dissolution times = {profile[0]:.4f}")
print(f"Largest relative oxygen drift = {worst_drift:.1e}")
print(f"Five-step run: oxygen drift {np.max(np.abs(few['drifts'])):.1e}")
print(f"Five-step run: time error = {100 * few_error:.2f} %")
for n, loss in zip((100, 200), frozen_loss):
    print(f"No mesh motion, {n} steps: oxygen change {100 * loss:.2f} %")
print(f"Least metal for full dissolution = {critical_metal:.2f} nm")
print(f"60 nm metal: dissolution time, one coarse run, slightly too long = {thin60['t']:.1f} s")
print(f"40 nm metal: oxide left, mesh {VOLUME_RATIO * thin40['s']:.4f} nm")
print(f"40 nm metal: oxide left, balance {VOLUME_RATIO * s_equilibrium:.4f} nm")
print(f"5 K hotter: D rises by {100 * (temp_factor - 1):.1f} %")
print(f"1 K/s ramp from 300 K: equivalent hold = {ramp_time:.1f} s")
print(f"u_s higher by 0.02, same D at interface: time change {100 * (t_soluble / t_main - 1):.1f} %")
print(f"Film oxygen = {film_oxygen:.0f} atoms/nm^2")
print(f"O2 at {pressure_torr:.0e} Torr, 300 K, all sticking: "
      f"{100 * gas_fraction:.2f} % of film O")
print(f"Grain {grain / 1000:.0f} um, boundary width {gb_width:.1f} nm, "
      f"D ratio {gb_ratio:.0f}")
print(f"Grain-boundary share of bulk flux, upper estimate = {100 * gb_fraction:.1f} %")
print(f"Normal strain {strain:.2f}: D effect = {100 * strain_effect:.1f} %")
print(f"Oxide O/M lower by {oxide_deficit:.2f}: "
      f"{100 * oxide_deficit / U_OX:.1f} % less film O")
print(f"Transfer speed for 5 % interface deficit at half the dissolution time = {needed_speed:.2f} nm/s")
print("PASS")
```

Printed output:

```
O/M ratio: oxide 2.0, metal at interface 0.4
Oxide thickness 20.0 nm, volume ratio 1.50
Metal-equivalent thickness s0 = 13.333 nm
D(0) = 3.00 nm^2/s, T = 775 K, beta = 1
D at interface = 8.155 nm^2/s
Activation energy = 1.90 eV
Thick metal in the computation = 1000 nm
Constant D: lambda = 0.12219, K = 0.42329 nm/s^0.5
Constant D: closed-form dissolution time = 992.22 s
Time error, 100 reference steps = 0.2674 %
Time error, 200 reference steps = 0.1366 %
Time error, 400 reference steps = 0.0709 %
Error ratio on first halving of step = 1.958
Constant D: extrapolated mesh time = 992.27 s
Surface O/M at twice that time: mesh 0.21189
Surface O/M at twice that time: integral 0.21174
beta -1: K = 0.30995 nm/s^0.5, time 1850.47 s
beta +0: K = 0.42329 nm/s^0.5, time 992.22 s
beta +1: K = 0.59296 nm/s^0.5, time 505.62 s
Main case: extrapolated mesh time = 505.65 s
Main case: similarity time = 8.43 min
Equivalent constant D = 5.887 nm^2/s
Fraction of oxide left at quarter time = 0.50017
Oxide thickness at 50 s = 13.718 nm
Oxide thickness at 100 s = 11.113 nm
Oxide thickness at 200 s = 7.429 nm
Oxide thickness at 400 s = 2.219 nm
Surface O/M at 2 dissolution times = 0.2338
Surface O/M at 10 dissolution times = 0.1094
Largest relative oxygen drift = 7.7e-11
Five-step run: oxygen drift 1.9e-12
Five-step run: time error = 4.66 %
No mesh motion, 100 steps: oxygen change -19.46 %
No mesh motion, 200 steps: oxygen change -19.47 %
Least metal for full dissolution = 53.33 nm
60 nm metal: dissolution time, one coarse run, slightly too long = 626.0 s
40 nm metal: oxide left, mesh 5.0000 nm
40 nm metal: oxide left, balance 5.0000 nm
5 K hotter: D rises by 20.0 %
1 K/s ramp from 300 K: equivalent hold = 25.5 s
u_s higher by 0.02, same D at interface: time change -10.2 %
Film oxygen = 1147 atoms/nm^2
O2 at 1e-09 Torr, 300 K, all sticking: 0.32 % of film O
Grain 20 um, boundary width 0.5 nm, D ratio 1000
Grain-boundary share of bulk flux, upper estimate = 3.1 %
Normal strain 0.01: D effect = 2.0 %
Oxide O/M lower by 0.02: 1.0 % less film O
Transfer speed for 5 % interface deficit at half the dissolution time = 1.49 nm/s
PASS
```
